## Appendix: The fixed dividing plane at a compressible graphite wall

The tension and adsorption of a fluid at a wall depend on the volume assigned to the fluid. Two such volumes that differ by a slab of constant thickness give equivalent descriptions. The constancy of that thickness is an assumption: it holds when the wall is rigid. This appendix locates the assumption, replaces the rigid wall by an elastic graphite film, and evaluates the resulting correction for a hard-sphere model of supercritical methane.

### Conventions

A fluid at temperature $T$ and chemical potential $\mu$ borders a planar wall of area $A$. Its bulk pressure is $p$ and its bulk number density is $\rho$. With a volume $V$ assigned to the fluid, the grand potential $\Omega$ and the particle number $N$ define the tension $\gamma$ and the excess adsorption $\Gamma$:

$$\Omega=-pV+\gamma A,\qquad N=\rho V+\Gamma A .$$

At fixed $T$, $V$ and $A$ one has $d\Omega=-N\,d\mu$ and $dp=\rho\,d\mu$, so that

$$\Gamma=-\left(\frac{\partial\gamma}{\partial\mu}\right)_T .$$

Now let the assigned volume grow by a fluid-free slab of thickness $d$, counted positive into the solid. Neither $\Omega$ nor $N$ changes, and therefore

$$\gamma'=\gamma+pd,\qquad \Gamma'=\Gamma-\rho d .$$

### Hard spheres at a rigid wall

Let the particles be hard spheres of diameter $\sigma$, with packing fraction $\eta=\pi\rho\sigma^3/6$, sphere volume $v=\pi\sigma^3/6$ and $\beta=1/kT$. The wall acts on them by excluding them from the solid.

Scaled-particle theory starts from the work $W(s)$ of inserting a hard solute of diameter $s\sigma$. For $-1\le s\le0$ the solute excludes sphere centres from a ball of radius $(1+s)\sigma/2$. Apart from configurations of zero weight, this ball holds at most one centre, which gives

$$\beta W=-\ln\left[1-\eta(1+s)^3\right].$$

For $s>0$ the theory uses a cubic polynomial. Its value and first two derivatives match this expression at $s=0$, and its cubic term is the work against the pressure:

$$\beta W=-\ln(1-\eta)+\frac{3\eta}{1-\eta}s+\left[\frac{3\eta}{1-\eta}+\frac{9\eta^2}{2(1-\eta)^2}\right]s^2+\beta pv\,s^3 .$$

At $s=1$ the solute is another fluid particle, so $\beta\mu=\ln\eta+\beta W(1)$ plus a function of temperature. Inserting this into the Gibbs–Duhem relation $d(\beta pv)=\eta\,d(\beta\mu)$ and solving for the derivative of the pressure gives

$$\frac{d(\beta pv)}{d\eta}=\frac{(1+2\eta)^2}{(1-\eta)^4},\qquad \beta pv=\frac{\eta(1+\eta+\eta^2)}{(1-\eta)^3}.$$

The derivative is positive for $0\le\eta<1$, so the model isotherm has no condensation.

A large solute has volume $vs^3$ and area $\pi\sigma^2s^2$. The quadratic term divided by this area is the tension of a flat wall, with the fluid volume reaching to the physical surface of the solid:

$$\frac{\gamma_w\sigma^2}{kT}=\frac{3\eta(2+\eta)}{2\pi(1-\eta)^2}.$$

The centres of spheres touching the wall lie $\sigma/2$ farther into the fluid. Moving the boundary to that plane means $d=-\sigma/2$, and

$$\frac{\gamma_c\sigma^2}{kT}=\frac{\gamma_w\sigma^2}{kT}-\frac{p\sigma^3}{2kT}=-\frac{9\eta^2(1+\eta)}{2\pi(1-\eta)^3}.$$

Differentiation with respect to $\mu$ yields the two adsorptions,

$$\Gamma_w\sigma^2=-\frac{3\eta(1-\eta)}{\pi(1+2\eta)},\qquad \Gamma_c\sigma^2=\frac{9\eta^2}{\pi(1+2\eta)},$$

which differ by $\rho\sigma/2$, as the shift rule requires.

### Where the assumption enters

Differentiating the shifted tension without holding $d$ constant gives

$$-\left(\frac{\partial\gamma'}{\partial\mu}\right)_T=\Gamma-\rho d-p\left(\frac{\partial d}{\partial\mu}\right)_T .$$

The first two terms are $\Gamma'$. The adsorption equation thus survives the shift if $d$ does not vary with $\mu$ at fixed temperature. The separation $\sigma/2$ of the two hard-sphere planes meets this condition. The separation between the surface of a compressible solid and a plane fixed in space does not, because the fluid pressure pushes the surface back.

A Gibbs excess isotherm obtained with a fixed fluid volume refers to such a plane. Let this volume be $V_0$, defined with the solid unstressed. The nominal excess is then $\Gamma_n=(N-\rho V_0)/A$, whatever the solid does at higher pressure.

### The first correction

Let the wall be a graphite film of unstressed thickness $L$, impermeable to the fluid and bonded to a rigid substrate. Its hexagonal axis is normal to the surface, and the bond prevents in-plane strain. When the surface recedes by $x$, linear elasticity gives the film the free energy $C_{33}x^2/2L$ per area, measured from the unstressed state. The fluid volume becomes $V_0+Ax$. The total potential of film and fluid is

$$\frac{\Phi(x)}{A}=\frac{C_{33}x^2}{2L}-p\left(\frac{V_0}{A}+x\right)+\gamma_w .$$

Here $\gamma_w$ does not depend on $x$, since a hard flat wall presents the same exclusion at each position. Equilibrium at fixed $\mu$ and $T$ is the minimum over $x$:

$$x=\frac{pL}{C_{33}} .$$

The nominal tension is $\gamma_n=(\Phi+pV_0)/A$ at this minimum, and the nominal excess follows from counting particles:

$$\gamma_n=\gamma_w-\frac{p^2L}{2C_{33}},\qquad \Gamma_n=\Gamma_w+\rho x=\Gamma_w+\frac{\rho pL}{C_{33}} .$$

Since $\partial p/\partial\mu=\rho$, these two satisfy $\Gamma_n=-(\partial\gamma_n/\partial\mu)_T$. The adsorption equation is restored.

The factor $1/2$ in the tension comes from the elastic energy. Inserting $d=-x$ into $\gamma+pd$ alone would give $\gamma_w-px$, whose derivative is $\Gamma_w+2\rho x$ and counts the extra fluid twice. The stored energy $px/2$ removes the surplus.

To see that this is the leading term in the pressure, add a cubic energy $Bx^3/6L^2$ per area, with $B$ a third-order modulus. The minimum then changes $\gamma_n$ by

$$-\frac{p^2L}{2C_{33}}+\frac{Bp^3L}{6C_{33}^3}+\dots,$$

so elastic nonlinearity first appears at order $p^3$.

A nominal plane placed $\sigma/2$ into the fluid from the unstressed surface is a constant shift. It therefore receives the same corrections: $-p^2L/2C_{33}$ is added to $\gamma_c$, and $\rho pL/C_{33}$ to $\Gamma_c$. Relative to the rigid-wall values they are

$$\frac{\rho x}{\Gamma_c}=\frac{L}{L_*}\,\frac{(1+\eta+\eta^2)(1+2\eta)}{(1-\eta)^3},\qquad \frac{-p^2L/2C_{33}}{\gamma_c}=\frac{L}{L_*}\,\frac{(1+\eta+\eta^2)^2}{(1+\eta)(1-\eta)^3},$$

$$L_*=\frac{\pi\sigma^4C_{33}}{4kT}.$$

Both ratios tend to $L/L_*$ as $\eta\to0$. Dilution does not remove the correction at the contact plane, because the elastic term and the hard-sphere term both begin at order $\eta^2$. At the physical surface the rigid-wall adsorption begins at order $\eta$, and there the relative correction vanishes with the density.

### Size for the methane model on graphite

The modulus $C_{33}$ follows from compiled values for graphite: $C_{11}=$ 1109 GPa, $C_{12}=$ 139 GPa and $C_{13}=$ 0 GPa (Savini 2010, temperature not stated), and a bulk modulus $K=$ 33.8 GPa (Ouyang 2019, room temperature). They are taken here as isothermal moduli of one crystal. With $C_{13}=0$, hydrostatic pressure produces the strain $-p/(C_{11}+C_{12})$ along each in-plane axis and $-p/C_{33}$ along the normal. Their sum is $-p/K$, so

$$\frac1{C_{33}}=\frac1K-\frac2{C_{11}+C_{12}},$$

which gives $C_{33}=$ 35.7 GPa.

Methane at 300 K is represented by hard spheres with an assumed diameter $\sigma=$ 0.37 nm. The film thickness is set to $L=$ 100 nm. The pressures and adsorptions below belong to this model. The characteristic thickness is $L_*=$ 127 nm, so the low-density ratio $L/L_*$ is 0.787.

Three states on the isotherm give the following values, with all adsorptions in nm$^{-2}$:

| $\eta$ | $p$ (MPa) | $x$ (nm) | $\Gamma_w$ | $\Gamma_c$ | $\rho x$ | $\Gamma_n=\Gamma_w+\rho x$ |
|---|---|---|---|---|---|---|
| 0.05 | 9.59 | 0.0268 | −0.301 | 0.0476 | 0.0506 | −0.251 |
| 0.10 | 23.8 | 0.0665 | −0.523 | 0.174 | 0.251 | −0.272 |
| 0.15 | 44.7 | 0.125 | −0.684 | 0.362 | 0.708 | 0.0237 |

In each state the recession $x$ is smaller than $\sigma/2$, yet the term $\rho x$ exceeds the rigid-wall adsorption $\Gamma_c$. The ratio $\rho x/\Gamma_c$ is 1.06, 1.44 and 1.95 in the order of the table.

At the nominal surface plane the correction changes the sign of the excess. The condition $\Gamma_n=0$ reads

$$\frac{pL}{C_{33}}=\frac{\sigma(1-\eta)}{2(1+2\eta)} .$$

The left side rises with $\eta$ from zero and the right side falls, so there is one crossing. It lies at $\eta=$ 0.148, where the model pressure is 43.5 MPa. Below this pressure the nominal excess is negative, as at a rigid wall; above it, the fluid filling the vacated space outweighs the depletion.

The tensions at $\eta=$ 0.10 show the same competition. The rigid-wall values are $\gamma_w=$ 3.75 mJ/m$^2$ and $\gamma_c=$ −0.654 mJ/m$^2$. The elastic term is −0.791 mJ/m$^2$, larger in magnitude than $\gamma_c$ and smaller than $\gamma_w$.

The correction is proportional to $L$. An isotherm recorded with fixed $V_0$ is therefore reduced to the moving surface by subtracting $\rho pL/C_{33}$ from the nominal excess. Within linear elasticity this returns $\Gamma_w$, and adding $\rho\sigma/2$ then returns $\Gamma_c$.